\section*{Notes on the longitudinal relaxation time}

\paragraph{Beside ``$\varepsilon(\omega)=\varepsilon_\infty+(\varepsilon_s-\varepsilon_\infty)/(1+i\omega\tau_D)$''.}
Units are SI, and fields vary as $e^{i\omega t}$. The liquid is linear, local and non-conducting, and lies between plates. At $t=0$ it is unpolarised and a fixed charge is put on the plates, so the displacement $D$ is constant afterwards. The $\varepsilon_\infty$ part responds at once. A term $\Delta_k/(1+i\omega\tau_k)$ in $\varepsilon(\omega)$ stands for a slow polarisation $P_k$ with
\begin{equation}
\tau_k\frac{dP_k}{dt}=-P_k+\varepsilon_0\Delta_kE,\qquad
D=\varepsilon_0\varepsilon_\infty E+P_o,\qquad P_o=\sum_kP_k .
\label{debye}
\end{equation}
The total polarisation is $P=D-\varepsilon_0E=D(1-1/\varepsilon_\infty)+P_o/\varepsilon_\infty$. Hence $P$ and $P_o$ share the relaxation function $C(t)=1-P_o(t)/P_o(\infty)$.

\paragraph{Beside ``$\tau_L=(\varepsilon_\infty/\varepsilon_s)\tau_D$''.}
For one dispersion, $\Delta=\varepsilon_s-\varepsilon_\infty$. Putting $\varepsilon_0E=(D-P_o)/\varepsilon_\infty$ into (\ref{debye}) gives
\begin{equation}
\tau_D\frac{dP_o}{dt}=-\frac{\varepsilon_s}{\varepsilon_\infty}P_o+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}D ,
\end{equation}
so $C=e^{-t/\tau_L}$ with $\tau_L=(\varepsilon_\infty/\varepsilon_s)\tau_D$.

\paragraph{Wrong attempt: an alcohol with two dispersions.}
Two model liquids, named after acetonitrile and an alcohol, have these assumed parameters, with $\varepsilon_s=\varepsilon_\infty+\Delta_1+\Delta_2$:
\begin{center}
\begin{tabular}{lccccc}
model & $\varepsilon_\infty$ & $\Delta_1$ & $\Delta_2$ & $\tau_1$ (ps) & $\tau_2$ (ps)\\
acetonitrile & 2 & 33 & 1 & 4 & 0.5\\
alcohol & 3 & 26 & 3 & 50 & 5
\end{tabular}
\end{center}
The attempt treats both dispersions as one with the slower time:
\begin{equation}
\tau_1\frac{dP_o}{dt}=-P_o+\varepsilon_0(\Delta_1+\Delta_2)E
\qquad\text{(wrong)} .
\label{wrong}
\end{equation}
It concludes that $C=e^{-t/\tau_w}$ with $\tau_w=(\varepsilon_\infty/\varepsilon_s)\tau_1$. This wrong answer is 4.69 ps for the model alcohol and, by the same step, 0.222 ps for model acetonitrile.

\paragraph{Symptom.}
Just after the step, $P_k=0$ and $\varepsilon_0E=D/\varepsilon_\infty$. Equation (\ref{debye}) then gives
\begin{equation}
\frac{dP_o}{dt}=\frac{D}{\varepsilon_\infty}\left(\frac{\Delta_1}{\tau_1}+\frac{\Delta_2}{\tau_2}\right),
\end{equation}
whereas the attempt gives $D(\Delta_1+\Delta_2)/(\varepsilon_\infty\tau_1)$. The true initial rate is larger by a factor of 1.93 in the model alcohol and 1.21 in model acetonitrile.

\paragraph{Faulty line.}
It is (\ref{wrong}). Adding the two equations (\ref{debye}) leaves $\tau_1\,dP_1/dt+\tau_2\,dP_2/dt$ on the left. The attempt gave $P_2$ the time $\tau_1$.

\paragraph{Mended derivation: the two times.}
Let $\tau_1>\tau_2$, and let the deviations $p_k=P_k-P_k(\infty)$ vary as $e^{-t/u}$. At fixed $D$,
\begin{equation}
\left(1-\frac{\tau_k}{u}\right)p_k=-\frac{\Delta_k}{\varepsilon_\infty}(p_1+p_2).
\end{equation}
If $p_1+p_2$ were zero, both $p_k$ would vanish; therefore $u\neq\tau_k$. Dividing by the bracket and summing over $k$ gives
\begin{equation}
\varepsilon_\infty+\frac{\Delta_1u}{u-\tau_1}+\frac{\Delta_2u}{u-\tau_2}=0,
\end{equation}
or, after clearing the denominators,
\begin{equation}
\varepsilon_su^2-\left[\varepsilon_\infty(\tau_1+\tau_2)+\Delta_1\tau_2+\Delta_2\tau_1\right]u+\varepsilon_\infty\tau_1\tau_2=0 .
\label{quad}
\end{equation}
The left side is positive at $u=0$, negative at $\tau_2$ and positive at $\tau_1$. The roots thus obey $0<u_-<\tau_2<u_+<\tau_1$.

\paragraph{Mended derivation: their weights.}
Integrating (\ref{debye}) over all $t>0$, with the final state subtracted on the right, and summing over $k$ gives
\begin{equation}
\sum_k\tau_kP_k(\infty)=\frac{\varepsilon_s}{\varepsilon_\infty}\int_0^\infty\left[P_o(\infty)-P_o\right]dt .
\end{equation}
Since $P_k(\infty)=\Delta_kD/\varepsilon_s$, the mean time is
\begin{equation}
\bar\tau=\int_0^\infty C\,dt=\frac{\varepsilon_\infty}{\varepsilon_s}\,\frac{\Delta_1\tau_1+\Delta_2\tau_2}{\Delta_1+\Delta_2}.
\end{equation}
With $C(0)=1$ this fixes
\begin{equation}
C(t)=w\,e^{-t/u_+}+(1-w)\,e^{-t/u_-},\qquad w=\frac{\bar\tau-u_-}{u_+-u_-}.
\end{equation}

\paragraph{Beside ``$(2\varepsilon_\infty+1)\tau_D/(2\varepsilon_s+1)$''.}
A point dipole, switched on at $t=0$ and then fixed, sits at the centre of an empty spherical cavity. Its quasi-static reaction field is proportional to
\begin{equation}
\frac{2(\varepsilon-1)}{2\varepsilon+1}=1-\frac{3}{2\varepsilon+1},
\end{equation}
whereas between the plates $P/D=1-1/\varepsilon$. The relaxation function therefore follows from the plate result when $\varepsilon$ is replaced by $\varepsilon+\frac12$. This shifts $\varepsilon_\infty$ and $\varepsilon_s$ by $\frac12$ and leaves $\Delta_k$ and $\tau_k$ alone. One dispersion gives the quoted time; two require the same shift in (\ref{quad}).

\paragraph{Size of the error.}
The mended results between the plates are:
\begin{center}
\begin{tabular}{lccccc}
model & $\tau_w$ (ps) & $u_-$ (ps) & $u_+$ (ps) & $w$ & $\bar\tau$ (ps)\\
acetonitrile & 0.222 & 0.171 & 0.648 & 0.0945 & 0.217\\
alcohol & 4.69 & 1.96 & 11.9 & 0.229 & 4.25
\end{tabular}
\end{center}
In model acetonitrile the attempt makes the mean time too long by 2.6\%, but the time of the final decay too short by a factor of 2.92. At 1 ps the unrelaxed fraction is 2.28\%, against 1.11\% from the attempt. If $\Delta_2=0$, the attempt reduces to the one-dispersion result and its error vanishes.